# Why the outermost polysilicon line notches on its inner sidewall: a numerical check

```python
"""Why the outermost polysilicon line beside an open area notches on its inner wall.

Result under test: a floating line has zero net current, so
  inner ions = inner electrons + outer electrons - outer ions.
Extra electrons on the open outer wall lower the line potential, and the lower
potential deflects trench ions onto the inner wall.
Also tested: the first-order ion shift in a slot of width s, walls Ve and Vn,
floor Vf, start height z0, energy K, with D = Vn-Ve and A = Vf-Ve:
  dx = -[D z0^2/(2s) + A(s/2-x) - D(s/6-x^2/(2s))]/(2K).
Lengths are in nm, potentials in V, energies in eV. Velocities are scaled so
that v^2/2 is the kinetic energy in eV. Currents per unit line length are
expressed as the width (nm) of open surface receiving the same current.
The potential step at the polysilicon/resist junction is spread over one mesh
cell. This raises the settled potentials of the second and interior lines, and
of the edge line when its outer electrons are discarded. A 12.5 nm mesh with the
step placed on the resist gives about 16, 18 and 19 V for these three. The ion
currents of about 15 nm on the interior wall, and on the edge inner wall when the
outer electrons are discarded, then fall to about 11 and 9 nm. The runs with four
floor strips or with resist at -5 V carry the same error.
The open floor is held at 0 V, and the resist at one fixed potential. If the open
floor could charge, with the resist still at 0 V, the edge inner wall would
receive fewer ions, about 80 nm, but still far more than an interior wall. If the
resist side walls could charge too, it would receive only two to three times as
many as an interior wall.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu
from scipy.special import ndtri
from scipy.stats import qmc

OPEN = 1500.0        # half of the open gap; the left boundary is a mirror
WIDTH = 500.0
SPACE = 500.0
PITCH = WIDTH + SPACE
POLY = 300.0
MASK_TOP = 800.0     # polysilicon plus resist
Y_TOP = 1300.0       # launch plane
LENGTH = OPEN + 2 * PITCH + WIDTH / 2   # right boundary: mirror in third line
TE = 4.0
TI = 0.5
E_MEAN = 35.0
E_HALF = 20.0


def build(dx, strips=1):
    """Unit-potential solutions of Laplace's equation for every surface patch."""
    nx, ny = int(round(LENGTH / dx)) + 1, int(round(Y_TOP / dx)) + 1
    x, y = np.arange(nx) * dx, np.arange(ny) * dx
    patches = 3 + 2 * strips
    resist, ground = patches, patches + 1
    tag = np.full((nx, ny), -1)
    tag[:, 0] = ground
    tag[:, -1] = ground
    for i in range(nx):
        k = int(np.floor((x[i] - OPEN) / PITCH))
        if k < 0:
            continue
        f = x[i] - OPEN - k * PITCH
        if f <= WIDTH:
            tag[i, y < POLY] = k
            tag[i, (y >= POLY) & (y <= MASK_TOP)] = resist
        else:
            part = min(int((f - WIDTH) / SPACE * strips), strips - 1)
            tag[i, 0] = 3 + k * strips + part

    def second_difference(n):
        upper, lower = np.ones(n - 1), np.ones(n - 1)
        upper[0] = lower[-1] = 2.0
        return diags([lower, -2 * np.ones(n), upper], [-1, 0, 1])

    lap = (kron(second_difference(nx), identity(ny))
           + kron(identity(nx), second_difference(ny))).tocsr()
    flat = tag.ravel()
    free, fixed = np.where(flat < 0)[0], np.where(flat >= 0)[0]
    rows = lap[free]
    solver = splu(rows[:, free].tocsc())
    coupling = rows[:, fixed]
    basis = []
    for p in range(patches + 1):
        phi = (flat == p).astype(float)
        phi[free] = solver.solve(-(coupling @ phi[fixed]))
        basis.append(phi.reshape(nx, ny))
    centre = (np.arange(nx) + 0.5) * dx
    column = (centre > OPEN) & ((centre - OPEN) % PITCH < WIDTH)
    return {"dx": dx, "strips": strips, "basis": np.array(basis),
            "column": column}


def launch(kind, power, seed):
    """Flux-weighted particles crossing the launch plane."""
    u = qmc.Sobol(d=3, scramble=True, seed=seed).random_base2(power)
    u = np.clip(u, 1e-9, 1 - 1e-9)
    x = u[:, 0] * LENGTH
    if kind == "ion":
        vx = np.sqrt(TI) * ndtri(u[:, 1])
        vy = -np.sqrt(2 * (E_MEAN + E_HALF * np.cos(np.pi * u[:, 2])))
    else:
        vx = np.sqrt(TE) * ndtri(u[:, 1])
        vy = -np.sqrt(-2 * TE * np.log(u[:, 2]))
    return x, np.full(len(x), Y_TOP), vx, vy


def inside(x, y):
    in_line = (x >= OPEN) & ((x - OPEN) % PITCH < WIDTH)
    return (y < 0) | ((y < MASK_TOP) & in_line)


def surface_code(x, y, strips):
    """0,1: outer and inner wall of edge line; 2,3,4: next walls; 6+: floors."""
    k = np.floor((x - OPEN) / PITCH).astype(int)
    f = x - OPEN - k * PITCH
    line = (k >= 0) & (f < WIDTH)
    code = np.full(len(x), -1)
    wall = line & (y < POLY)
    code[wall] = 2 * k[wall] + (f[wall] > WIDTH / 2)
    floor = (k >= 0) & ~line & (y < 0)
    part = ((f[floor] - WIDTH) / SPACE * strips).astype(int)
    code[floor] = 6 + k[floor] * strips + np.minimum(part, strips - 1)
    return code


def fly(model, phi, charge, particles, max_steps=450):
    """Follow particles to a surface; return surface code, height and energy."""
    dx, column = model["dx"], model["column"]
    nx, ny = phi.shape
    flat = phi.ravel()
    x, y, vx, vy = (a.copy() for a in particles)
    n = len(x)
    ident = np.arange(n)
    track = np.zeros((4, n))
    energy = np.zeros(n)
    landed = np.zeros(n, dtype=bool)
    for _ in range(max_steps):
        stride = np.where(y > MASK_TOP + 3 * dx, 2.1 * dx, 0.7 * dx)
        dt = stride / (np.sqrt(vx * vx + vy * vy) + 0.7)
        xm, ym = x + 0.5 * dt * vx, y + 0.5 * dt * vy
        i = np.clip((xm / dx).astype(int), 0, nx - 2)
        j = np.clip((ym / dx).astype(int), 0, ny - 2)
        tx, ty = xm / dx - i, ym / dx - j
        c = i * ny + j
        p00, p01, p10, p11 = flat[c], flat[c + 1], flat[c + ny], flat[c + ny + 1]
        push = charge * dt / dx
        vx = vx - push * ((p10 - p00) * (1 - ty) + (p11 - p01) * ty)
        vy = vy - push * ((p01 - p00) * (1 - tx) + (p11 - p10) * tx)
        xn, yn = xm + 0.5 * dt * vx, ym + 0.5 * dt * vy
        vx = np.where((xn < 0) | (xn > LENGTH), -vx, vx)
        xn = LENGTH - np.abs(LENGTH - np.abs(xn))
        cell = np.clip((xn / dx).astype(int), 0, nx - 1)
        hit = (yn < 0) | ((yn < MASK_TOP) & column[cell])
        done = hit | (yn > Y_TOP)
        if done.any():
            who = ident[hit]
            track[:, who] = x[hit], y[hit], xn[hit], yn[hit]
            energy[who] = 0.5 * (vx[hit] ** 2 + vy[hit] ** 2)
            landed[who] = True
            keep = ~done
            ident, vx, vy = ident[keep], vx[keep], vy[keep]
            xn, yn = xn[keep], yn[keep]
        x, y = xn, yn
        if len(x) == 0:
            break
    xa, ya, xb, yb = track[:, landed]
    for _ in range(10):                 # locate the surface on the last segment
        xc, yc = 0.5 * (xa + xb), 0.5 * (ya + yb)
        solid = inside(xc, yc)
        xb, yb = np.where(solid, xc, xb), np.where(solid, yc, yb)
        xa, ya = np.where(solid, xa, xc), np.where(solid, ya, yc)
    code = np.full(n, -1)
    code[landed] = surface_code(xb, yb, model["strips"])
    height = np.full(n, np.nan)
    height[landed] = yb
    return code, height, energy


def tally(model, code):
    size = 7 + 2 * model["strips"]
    return np.bincount(code + 1, minlength=size)[1:] * LENGTH / len(code)


def potential(model, volts, resist=0.0):
    return np.tensordot(np.append(volts, resist), model["basis"], 1)


def net_current(ions, electrons, blocked=False):
    d = ions - electrons
    if blocked:                         # outer-wall electrons are discarded
        d[0] = ions[0]
    return np.concatenate(([d[0] + d[1], d[2] + d[3], d[4]], d[6:]))


def settle(model, start, schedule, resist=0.0, blocked=False):
    """Raise a patch with excess ions, lower one with excess electrons."""
    volts = np.array(start, dtype=float)
    for count, power, first_step in schedule:
        ions, electrons = launch("ion", power, 11), launch("electron", power, 12)
        step = np.full(len(volts), first_step)
        old = np.zeros(len(volts))
        history = []
        for _ in range(count):
            phi = potential(model, volts, resist)
            i_cur = tally(model, fly(model, phi, 1, ions)[0])
            e_cur = tally(model, fly(model, phi, -1, electrons)[0])
            sign = np.sign(net_current(i_cur, e_cur, blocked))
            step *= np.where(sign * old > 0, 1.2, np.where(sign * old < 0, 0.5, 1))
            step = np.clip(step, 0.05, 6.0)
            volts = volts + sign * step
            old = sign
            history.append(volts.copy())
        volts = np.mean(history[-6:], axis=0)
    return volts


def measure(model, volts, resist=0.0):
    """Currents from a fresh, larger sample than the one used for settling."""
    phi = potential(model, volts, resist)
    ions = launch("ion", 14, 101)
    flight = fly(model, phi, 1, ions)
    e_code = fly(model, phi, -1, launch("electron", 14, 102))[0]
    return tally(model, flight[0]), tally(model, e_code), ions, flight


def slot_shift(ve, vn, vf, x0, z0, energy, s=SPACE):
    """Ion shift from the closed conformal potential of a half-infinite slot."""
    def motion(_, q):
        u = np.pi * (q[0] + 1j * q[1]) / s
        zeta = -np.cos(u)
        slope = np.sin(u) / s * ((vf - vn) / (zeta - 1) + (ve - vf) / (zeta + 1))
        return [q[2], q[3], -slope.imag, -slope.real]

    def floor(_, q):
        return q[1]
    floor.terminal, floor.direction = True, -1
    speed = np.sqrt(2 * energy)
    run = solve_ivp(motion, (0, 3 * z0 / speed), [x0, z0, 0, -speed],
                    events=floor, rtol=1e-10, atol=1e-10)
    return run.y_events[0][0][0] - x0


def shift_formula(ve, vn, vf, x0, z0, energy, s=SPACE):
    d, a = vn - ve, vf - ve
    return -(d * z0**2 / (2 * s) + a * (s / 2 - x0)
             - d * (s / 6 - x0**2 / (2 * s))) / (2 * energy)


def wall_view(top, bottom, gap):
    return 0.5 * ((bottom - np.hypot(bottom, gap)) - (top - np.hypot(top, gap)))


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


fine, coarse = build(25.0), build(50.0)
striped = build(50.0, strips=4)

# Uncharged surfaces: straight flights against geometric shadowing.
zero = potential(fine, np.zeros(5))
bare_e = tally(fine, fly(fine, zero, -1, launch("electron", 15, 201), 700)[0])
bare_i = tally(fine, fly(fine, zero, 1, launch("ion", 15, 202))[0])
view_outer = wall_view(MASK_TOP - POLY, MASK_TOP, 2 * OPEN)
view_inner = wall_view(MASK_TOP - POLY, MASK_TOP, SPACE)
view_floor = np.hypot(MASK_TOP, SPACE) - MASK_TOP
bare_inner, bare_floor = bare_e[1:5].mean(), bare_e[6:8].mean()

# Self-consistent potentials and controls.
long_run = [(20, 10, 5.0), (14, 12, 1.5)]
short_run = [(16, 12, 1.5)]
v_coarse = settle(coarse, [10, 15, 15, 25, 25], long_run)
v_base = settle(fine, v_coarse, short_run)
v_block = settle(fine, v_coarse, long_run, blocked=True)
v_strip = settle(striped, np.concatenate((v_coarse[:3], np.repeat(v_coarse[3:], 4))),
                 short_run)
v_resist = settle(coarse, v_coarse, short_run, resist=-5.0)
ion, ele, shot, flight = measure(fine, v_base)
ion_c, ele_c, _, _ = measure(coarse, v_coarse)
ion_b, ele_b, _, _ = measure(fine, v_block)
ion_s, ele_s, _, _ = measure(striped, v_strip)
ion_r, ele_r, _, _ = measure(coarse, v_resist, -5.0)
residual = np.max(np.abs(net_current(ion, ele)))

# Only the edge-line potential is changed, to that of the interior line.
v_raised = v_base.copy()
v_raised[0] = v_base[2]
ion_raised = tally(fine, fly(fine, potential(fine, v_raised), 1, shot)[0])

code, height, impact = flight
edge_hits, inner_hits = code == 1, code == 4
foot_edge = np.sum(edge_hits & (height < 100)) * LENGTH / len(code)
foot_interior = np.sum(inner_hits & (height < 100)) * LENGTH / len(code)
start_energy = 0.5 * (shot[2]**2 + shot[3]**2)
mean_impact = impact[edge_hits].mean()
energy_law = start_energy[edge_hits].mean() - v_base[0]

# First-order deflection against full trajectories.
sym, asym = (5.0, 5.0, 30.0, 100.0, 1500.0), (5.0, 20.0, 30.0, 100.0, 1500.0)
ratios = [slot_shift(*c, 2e4) / shift_formula(*c, 2e4) for c in (sym, asym)]
slow_full, slow_formula = slot_shift(*sym, 100.0), shift_formula(*sym, 100.0)

# Sizes of neglected effects.
oxide_nm, j_ion, barrier, mass_ratio = 500.0, 10.0, 3.1 * const.e, 0.42
v_max = np.max(np.abs(v_base))
field = v_max / (oxide_nm * 1e-9)
fn_b = (4 * np.sqrt(2 * mass_ratio * const.m_e) * barrier**1.5
        / (3 * const.e * const.hbar))
fn_a = const.e**3 / (8 * np.pi * const.h * barrier * mass_ratio)
log_tunnel = np.log10(fn_a * field**2 / j_ion) - fn_b / field / np.log(10)
charge_time = 3.9 * const.epsilon_0 * field / j_ion
ion_speed = np.sqrt(2 * E_MEAN * const.e / (35.45 * const.atomic_mass))
space_charge = j_ion / ion_speed * (SPACE * 1e-9)**2 / (8 * const.epsilon_0)
lateral = (v_base[3] - v_base[0]) / (SPACE / 2) * 10

print(f"Line, space, polysilicon, resist: {WIDTH:.0f}, {SPACE:.0f}, "
      f"{POLY:.0f}, {MASK_TOP - POLY:.0f} nm")
print(f"Open gap: {2 * OPEN:.0f} nm; electron temperature: {TE:.1f} eV")
print(f"Ion energies: {E_MEAN - E_HALF:.0f} to {E_MEAN + E_HALF:.0f} eV; "
      f"transverse ion temperature: {TI:.1f} eV")
print("Currents below are equivalent widths of open surface")
print(f"Uncharged outer wall electrons, formula / flights: "
      f"{view_outer:.1f} / {bare_e[0]:.1f} nm")
print(f"Uncharged inner wall electrons, formula / flights: "
      f"{view_inner:.1f} / {bare_inner:.1f} nm")
print(f"Uncharged trench floor electrons, formula / flights: "
      f"{view_floor:.1f} / {bare_floor:.1f} nm")
show("Uncharged trench floor ions", bare_i[6:8].mean(), "nm")
show("Uncharged edge inner wall ions", bare_i[1], "nm")
print(f"Slot test: walls {sym[0]:.0f} V, floor {sym[2]:.0f} V, start x "
      f"{sym[3]:.0f} nm, height {sym[4]:.0f} nm")
print(f"Shift at 100 eV, formula / trajectory: "
      f"{slow_formula:.2f} / {slow_full:.2f} nm")
print(f"Trajectory/formula at 20000 eV, equal / unequal walls: "
      f"{ratios[0]:.4f} / {ratios[1]:.4f}")
show("Edge line potential", v_base[0], "V")
show("Second line potential (raised by mesh error)", v_base[1], "V")
show("Interior (third) line potential (raised by mesh error)", v_base[2], "V")
show("Edge trench floor potential", v_base[3], "V")
show("Interior trench floor potential", v_base[4], "V")
show("Edge outer wall electrons", ele[0], "nm")
show("Edge outer wall ions", ion[0], "nm")
show("Edge inner wall electrons", ele[1], "nm")
show("Edge inner wall ions", ion[1], "nm")
show("Interior wall electrons", ele[4], "nm")
show("Interior wall ions", ion[4], "nm")
show("Edge/interior wall ion ratio", ion[1] / ion[4], "(no unit)", 2)
show("Largest current imbalance of any patch", residual, "nm")
show("Edge inner ions within 100 nm of floor", foot_edge, "nm")
show("Interior wall ions within 100 nm of floor", foot_interior, "nm")
print(f"Mean impact energy, trajectory / energy law: "
      f"{mean_impact:.1f} / {energy_law:.1f} eV")
show("Outer electrons discarded: edge line potential (raised by mesh error)", v_block[0], "V")
show("Outer electrons discarded: edge inner ions", ion_b[1], "nm")
show("Edge line raised to interior potential: inner ions", ion_raised[1], "nm")
print(f"Coarse mesh 50 nm minus fine mesh 25 nm: edge potential "
      f"{v_coarse[0] - v_base[0]:.1f} V, inner ions {ion_c[1] - ion[1]:.1f} nm")
print(f"Four floor strips: edge / interior potential "
      f"{v_strip[0]:.1f} / {v_strip[2]:.1f} V")
print(f"Four floor strips: edge / interior wall ions "
      f"{ion_s[1]:.1f} / {ion_s[4]:.1f} nm")
print("Edge trench strips from edge line: "
      + ", ".join(f"{v:.1f}" for v in v_strip[3:7]) + " V")
print(f"Resist at -5 V: edge / interior potential "
      f"{v_resist[0]:.1f} / {v_resist[2]:.1f} V")
print(f"Resist at -5 V: edge / interior wall ions "
      f"{ion_r[1]:.1f} / {ion_r[4]:.1f} nm")
print(f"Oxide thickness: {oxide_nm:.0f} nm; ion current: {j_ion / 10:.1f} mA/cm2")
show("Oxide field under interior line (raised by mesh error)", field / 1e8, "MV/cm", 2)
show("log10(tunnel current / ion current) at this field", log_tunnel, "(no unit)", 0)
show("Oxide thickness for 10 MV/cm under interior line (raised by mesh error)", abs(v_base[2]), "nm")
show("Charging time scale at full ion flux (lines take milliseconds)", charge_time * 1e3, "ms", 3)
print(f"Ion space-charge potential in trench: {space_charge:.1e} V")
show("Mean lateral field, floor centre to edge foot", lateral, "MV/cm", 2)

assert abs(bare_e[0] / view_outer - 1) < 0.08
assert abs(bare_inner / view_inner - 1) < 0.08
assert abs(bare_floor / view_floor - 1) < 0.08
assert max(abs(r - 1) for r in ratios) < 0.01
assert residual < 30.0          # finite samples; one trench receives 500 nm
assert v_base[0] < v_base[2] - 3
assert ion[1] > 1.2 * ion[4]
assert ion[1] > 2 * bare_i[1]
assert foot_edge > foot_interior
assert abs(mean_impact - energy_law) < 3.0   # finite steps near the foot corner
assert v_block[0] > v_base[0] + 3 and ion_b[1] < 0.8 * ion[1]
assert ion_raised[1] < 0.8 * ion[1]
assert v_strip[0] < v_strip[2] and ion_s[1] > ion_s[4]
assert v_resist[0] < v_resist[2] and ion_r[1] > ion_r[4]
assert log_tunnel < -3 and space_charge < 0.01
print("verified")
```

Output:

```
Line, space, polysilicon, resist: 500, 500, 300, 500 nm
Open gap: 3000 nm; electron temperature: 4.0 eV
Ion energies: 15 to 55 eV; transverse ion temperature: 0.5 eV
Currents below are equivalent widths of open surface
Uncharged outer wall electrons, formula / flights: 118.3 / 120.0 nm
Uncharged inner wall electrons, formula / flights: 31.9 / 32.8 nm
Uncharged trench floor electrons, formula / flights: 143.4 / 145.9 nm
Uncharged trench floor ions: 442.9 nm
Uncharged edge inner wall ions: 10.6 nm
Slot test: walls 5 V, floor 30 V, start x 100 nm, height 1500 nm
Shift at 100 eV, formula / trajectory: -18.75 / -21.32 nm
Trajectory/formula at 20000 eV, equal / unequal walls: 0.9997 / 1.0004
Edge line potential: -0.0 V
Second line potential (raised by mesh error): 20.7 V
Interior (third) line potential (raised by mesh error): 29.1 V
Edge trench floor potential: 17.4 V
Interior trench floor potential: 16.0 V
Edge outer wall electrons: 118.8 nm
Edge outer wall ions: 10.5 nm
Edge inner wall electrons: 1.4 nm
Edge inner wall ions: 130.5 nm
Interior wall electrons: 23.1 nm
Interior wall ions: 15.3 nm
Edge/interior wall ion ratio: 8.51 (no unit)
Largest current imbalance of any patch: 20.8 nm
Edge inner ions within 100 nm of floor: 69.8 nm
Interior wall ions within 100 nm of floor: 0.0 nm
Mean impact energy, trajectory / energy law: 24.5 / 24.6 eV
Outer electrons discarded: edge line potential (raised by mesh error): 31.4 V
Outer electrons discarded: edge inner ions: 14.9 nm
Edge line raised to interior potential: inner ions: 14.9 nm
Coarse mesh 50 nm minus fine mesh 25 nm: edge potential -0.2 V, inner ions -4.8 nm
Four floor strips: edge / interior potential -0.2 / 32.1 V
Four floor strips: edge / interior wall ions 124.7 / 22.4 nm
Edge trench strips from edge line: 41.8, 18.0, 11.5, 8.6 V
Resist at -5 V: edge / interior potential 17.6 / 74.2 V
Resist at -5 V: edge / interior wall ions 119.9 / 16.9 nm
Oxide thickness: 500 nm; ion current: 1.0 mA/cm2
Oxide field under interior line (raised by mesh error): 0.58 MV/cm
log10(tunnel current / ion current) at this field: -172 (no unit)
Oxide thickness for 10 MV/cm under interior line (raised by mesh error): 29.1 nm
Charging time scale at full ion flux (lines take milliseconds): 0.201 ms
Ion space-charge potential in trench: 2.6e-06 V
Mean lateral field, floor centre to edge foot: 0.70 MV/cm
verified
```
